# Dressed States of the Jaynes-Cummings Model from a Conserved Excitation Number: a program that tests the result

```python
"""
Jaynes-Cummings model: dressed states from the conserved excitation number.

Hamiltonian (hbar = 1, energies in hartree):
    H = omega_c a^dag a + omega_a s+ s- + g (a s+ + a^dag s-)
omega_c: cavity frequency, omega_a: molecular transition frequency,
g > 0: coupling, Delta = omega_a - omega_c, s+ = |e><g|.
Result under test, for each excitation number n >= 1:
    E(n,+-) = n omega_c + Delta/2 +- Omega_n/2
    Omega_n = sqrt(Delta^2 + 4 g^2 n)
    |n,+> =  cos(theta)|e,n-1> + sin(theta)|g,n>
    |n,-> = -sin(theta)|e,n-1> + cos(theta)|g,n>
    cos(2 theta) = Delta/Omega_n, sin(2 theta) = 2 g sqrt(n)/Omega_n
The state |g,0> is unpaired and has energy 0.
The reference side is the full matrix of H in a truncated photon space,
diagonalized or exponentiated without any use of the block structure.
"""
import numpy as np
from scipy.linalg import expm
from scipy.constants import physical_constants

HARTREE_IN_MEV = 1000 * physical_constants["Hartree energy in eV"][0]
TIME_IN_FS = 1e15 * physical_constants["atomic unit of time"][0]

MAX_PHOTONS = 12
DIM = MAX_PHOTONS + 1

# Operators on molecule (index 0 = g, 1 = e) times photon space
lower_photon = np.diag(np.sqrt(np.arange(1, DIM)), 1)
a = np.kron(np.eye(2), lower_photon)
s_plus = np.kron(np.array([[0.0, 0.0], [1.0, 0.0]]), np.eye(DIM))
a_dag, s_minus = a.T, s_plus.T
number = a_dag @ a + s_plus @ s_minus
parity = np.diag((-1.0) ** np.rint(np.diag(number)))


def hamiltonian(omega_c, omega_a, g, counter_rotating=False):
    h = omega_c * a_dag @ a + omega_a * s_plus @ s_minus
    h = h + g * (a @ s_plus + a_dag @ s_minus)
    if counter_rotating:
        h = h + g * (a_dag @ s_plus + a @ s_minus)
    return h


def basis_state(level, photons):
    v = np.zeros(2 * DIM)
    v[(DIM if level == "e" else 0) + photons] = 1.0
    return v


def splitting(delta, g, n):
    return np.sqrt(delta**2 + 4 * g**2 * n)


def energies(omega_c, omega_a, g, n):
    delta = omega_a - omega_c
    centre = n * omega_c + delta / 2
    half = splitting(delta, g, n) / 2
    return centre - half, centre + half


def mixing_angle(delta, g, n):
    return 0.5 * np.arctan2(2 * g * np.sqrt(n), delta)


def numerical_pair(h, n):
    """Eigenpairs of the full matrix whose mean excitation number is n."""
    values, vectors = np.linalg.eigh(h)
    mean_number = np.einsum("ik,ij,jk->k", vectors, number, vectors)
    chosen = np.where(abs(mean_number - n) < 1e-6)[0]
    assert len(chosen) == 2
    return values[chosen], vectors[:, chosen]


def commutator_size(x, y):
    return np.max(abs(x @ y - y @ x))


wc, wa, g = 0.080, 0.082, 0.001
delta = wa - wc
cases = [(wc, wa, g), (wc, 0.078, g), (wc, wc, g), (1.0, 0.6, 0.7)]

# Conservation law, whole spectrum, and dressed states as eigenvectors
max_spectrum_error = 0.0
for c, m, k in cases:
    h = hamiltonian(c, m, k)
    assert commutator_size(h, number) < 1e-12
    # The cutoff leaves |e,MAX_PHOTONS> without its partner
    predicted = [0.0, MAX_PHOTONS * c + m]
    for n in range(1, MAX_PHOTONS + 1):
        low, high = energies(c, m, k, n)
        predicted += [low, high]
        th = mixing_angle(m - c, k, n)
        e_state, g_state = basis_state("e", n - 1), basis_state("g", n)
        upper = np.cos(th) * e_state + np.sin(th) * g_state
        lower = -np.sin(th) * e_state + np.cos(th) * g_state
        assert np.max(abs(h @ upper - high * upper)) < 1e-12
        assert np.max(abs(h @ lower - low * lower)) < 1e-12
    error = np.max(abs(np.linalg.eigvalsh(h) - np.sort(predicted)))
    max_spectrum_error = max(max_spectrum_error, error)
assert max_spectrum_error < 1e-11

# Excited-state weight of the upper dressed state from diagonalization
for c, m, k in cases[:3]:
    for n in (1, 2, 3):
        _, vectors = numerical_pair(hamiltonian(c, m, k), n)
        weight = (basis_state("e", n - 1) @ vectors[:, 1]) ** 2
        assert abs(weight - np.cos(mixing_angle(m - c, k, n)) ** 2) < 1e-9

# For negative detuning the principal arctan gives the lower state
h_neg = hamiltonian(wc, 0.078, g)
naive = 0.5 * np.arctan(2 * g / (0.078 - wc))
trial = np.cos(naive) * basis_state("e", 0)
trial = trial + np.sin(naive) * basis_state("g", 1)
pair_neg, _ = numerical_pair(h_neg, 1)
assert abs(trial @ h_neg @ trial - pair_neg[0]) < 1e-12

# Population exchange from direct time evolution
h_main = hamiltonian(wc, wa, g)
for n in (1, 3):
    om = splitting(delta, g, n)
    for t in (300.0, 1110.0, 2500.0):
        psi = expm(-1j * h_main * t) @ basis_state("e", n - 1)
        found = abs(basis_state("g", n) @ psi) ** 2
        formula = 4 * g**2 * n / om**2 * np.sin(om * t / 2) ** 2
        assert abs(found - formula) < 1e-8

# Far-detuned shift and its next correction
far_delta = 0.020
far_pair, _ = numerical_pair(hamiltonian(wc, wc + far_delta, g), 1)
far_shift = far_pair[1] - (wc + far_delta)
leading_shift = g**2 / far_delta
assert abs((leading_shift - far_shift) / (g**4 / far_delta**3) - 1) < 0.01

# |g,0> is the lowest state only below g = sqrt(omega_a omega_c)
g_limit = np.sqrt(1.0 * 0.6)
below = np.linalg.eigvalsh(hamiltonian(1.0, 0.6, 0.99 * g_limit))[0]
above = np.linalg.eigvalsh(hamiltonian(1.0, 0.6, 1.01 * g_limit))[0]
assert abs(below) < 1e-12 and above < -1e-3

# Counter-rotating terms: N is lost, parity survives, levels shift
h_full = hamiltonian(wc, wa, g, counter_rotating=True)
pair_creation = a_dag @ s_plus
change = number @ pair_creation - pair_creation @ number
assert np.max(abs(change - 2 * pair_creation)) < 1e-12
assert commutator_size(h_full, number) > g
assert commutator_size(h_full, parity) < 1e-14
full_levels = np.linalg.eigvalsh(h_full)
ground_estimate = -g**2 / (wa + wc)
assert abs(full_levels[0] / ground_estimate - 1) < 0.01
full_splitting = full_levels[2] - full_levels[1]
relative_change = full_splitting / splitting(delta, g, 1) - 1
assert abs(relative_change) < 0.01

print("INPUTS")
print(f"omega_c = {wc:.3f} hartree")
print(f"omega_a = {wa:.3f} hartree")
print(f"g = {g:.3f} hartree")
print(f"Delta = {delta:.3f} hartree")
print("DRESSED STATES")
for n in (1, 2, 3):
    low, high = energies(wc, wa, g, n)
    om = splitting(delta, g, n)
    th = mixing_angle(delta, g, n)
    values, _ = numerical_pair(h_main, n)
    print(f"n={n}: g sqrt(n) = {g * np.sqrt(n):.6f} hartree")
    print(f"n={n}: E+ = {high:.6f} hartree")
    print(f"n={n}: E- = {low:.6f} hartree")
    print(f"n={n}: splitting, formula = {om:.6f} hartree")
    print(f"n={n}: splitting, full matrix = "
          f"{values[1] - values[0]:.6f} hartree")
    print(f"n={n}: splitting = {om * HARTREE_IN_MEV:.2f} meV")
    print(f"n={n}: mixing angle = {np.degrees(th):.2f} degrees")
    print(f"n={n}: weight of e in upper state = {np.cos(th)**2:.4f}")
print("MIXING ANGLE FOR n=1 AGAINST DETUNING")
for d in (-0.002, 0.0, 0.002):
    angle = np.degrees(mixing_angle(d, g, 1))
    print(f"Delta = {d:+.3f} hartree: theta = {angle:.2f} degrees")
print("POPULATION EXCHANGE FOR n=1")
om1 = splitting(delta, g, 1)
print(f"period = {2 * np.pi / om1 * TIME_IN_FS:.2f} fs")
print(f"largest transfer probability = {4 * g**2 / om1**2:.4f}")
print("FAR-DETUNED CASE, n=1")
print(f"Delta = {far_delta:.3f} hartree")
print(f"upper-level shift, full matrix = {far_shift:.4e} hartree")
print(f"g^2/Delta = {leading_shift:.4e} hartree")
print("COUNTER-ROTATING TERMS RESTORED")
print(f"ground-level shift = {full_levels[0]:.3e} hartree")
print(f"second-order estimate = {ground_estimate:.3e} hartree")
print(f"n=1 splitting = {full_splitting:.6f} hartree")
print(f"relative change of splitting = {100 * relative_change:.2f} %")
print("CHECK")
print(f"largest spectrum error = {max_spectrum_error:.0e} hartree")
print("all tests passed")
```

Printed output:

```
INPUTS
omega_c = 0.080 hartree
omega_a = 0.082 hartree
g = 0.001 hartree
Delta = 0.002 hartree
DRESSED STATES
n=1: g sqrt(n) = 0.001000 hartree
n=1: E+ = 0.082414 hartree
n=1: E- = 0.079586 hartree
n=1: splitting, formula = 0.002828 hartree
n=1: splitting, full matrix = 0.002828 hartree
n=1: splitting = 76.97 meV
n=1: mixing angle = 22.50 degrees
n=1: weight of e in upper state = 0.8536
n=2: g sqrt(n) = 0.001414 hartree
n=2: E+ = 0.162732 hartree
n=2: E- = 0.159268 hartree
n=2: splitting, formula = 0.003464 hartree
n=2: splitting, full matrix = 0.003464 hartree
n=2: splitting = 94.26 meV
n=2: mixing angle = 27.37 degrees
n=2: weight of e in upper state = 0.7887
n=3: g sqrt(n) = 0.001732 hartree
n=3: E+ = 0.243000 hartree
n=3: E- = 0.239000 hartree
n=3: splitting, formula = 0.004000 hartree
n=3: splitting, full matrix = 0.004000 hartree
n=3: splitting = 108.85 meV
n=3: mixing angle = 30.00 degrees
n=3: weight of e in upper state = 0.7500
MIXING ANGLE FOR n=1 AGAINST DETUNING
Delta = -0.002 hartree: theta = 67.50 degrees
Delta = +0.000 hartree: theta = 45.00 degrees
Delta = +0.002 hartree: theta = 22.50 degrees
POPULATION EXCHANGE FOR n=1
period = 53.73 fs
largest transfer probability = 0.5000
FAR-DETUNED CASE, n=1
Delta = 0.020 hartree
upper-level shift, full matrix = 4.9876e-05 hartree
g^2/Delta = 5.0000e-05 hartree
COUNTER-ROTATING TERMS RESTORED
ground-level shift = -6.173e-06 hartree
second-order estimate = -6.173e-06 hartree
n=1 splitting = 0.002837 hartree
relative change of splitting = 0.31 %
CHECK
largest spectrum error = 5e-15 hartree
all tests passed
```
